**Site exclusion, mobility and chemical diffusion in a lattice gas**

The program tests that an interstitial lattice gas with site exclusion and a constant jump rate has $D=\Gamma a^2$ at every occupancy tried, while its mobility per particle is $M=(1-\theta)D/kT$. Here $\Gamma$ is the jump rate to one given empty neighbour, $a$ the chain spacing or fcc cubic edge, $\theta$ the site occupancy and $kT$ the thermal energy. Configuration-space calculations assert the closed equation for mean occupancies, the driven current, and the current between particle reservoirs. Counting arrangements supplies the thermodynamic factor, whose product with the mobility stays within 0.1% of one for occupancies from 0.05 to 0.90. Further assertions show that a tagged particle diffuses more slowly than the collective mobility would suggest, and that neighbour-assisted jumps make the diffusivity depend on filling. For carburizing austenite at 1200 K for 8 h, with rough typical parameters, the ideal depth at 0.4 wt% carbon is 1.12 mm. Taken separately, an assumed carbon repulsion increases this depth by 12% if it is treated by random mixing and leaves the mobility at its blocking value $(1-\theta)D/kT$, and finite surface transfer reduces the ideal depth by 9%.

## Check in Python

```python
"""
Result under test: a lattice gas with site exclusion only has chemical diffusivity
D = Gamma*a^2 (chain, square, or fcc with cubic edge a) at every occupancy theta,
although its drift mobility per particle is (1-theta)*D/kT.
Gamma: jump rate to one given empty neighbour; a: lattice length; kT: thermal energy.
Model tests use Gamma = a = kT = 1. The example is carbon in austenite, with rough
typical material parameters. Repulsion is treated by random mixing.
"""
import itertools
import numpy as np
from scipy import constants, sparse
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import cg
from scipy.special import gammaln, erfc, erfcinv, erfcx
from scipy.stats import binom


def occupations(length):
    return np.array([[(s >> i) & 1 for i in range(length)]
                     for s in range(2**length)])


def generator(length, force=0.0, reservoirs=None, assist=0.0):
    """Configuration-space rates; columns are initial states."""
    occ = occupations(length)
    rates = np.zeros((2**length, 2**length))

    def add(start, end, rate):
        rates[end, start] += rate
        rates[start, start] -= rate

    bonds = length if reservoirs is None else length - 1
    for s, n in enumerate(occ):
        for i in range(bonds):
            j = (i + 1) % length
            if n[i] != n[j]:
                near = 0
                if reservoirs is None or i > 0:
                    near += n[(i - 1) % length]
                if reservoirs is None or j < length - 1:
                    near += n[(j + 1) % length]
                sign = 1 if n[i] else -1
                add(s, s ^ (1 << i) ^ (1 << j),
                    np.exp(sign * force / 2) * (1 + assist * near))
        if reservoirs is not None:
            for site, filling in zip((0, length - 1), reservoirs):
                add(s, s ^ (1 << site), 1 - filling if n[site] else filling)
    return rates


def stationary(rates):
    matrix = rates.copy()
    matrix[-1] = 1.0
    rhs = np.zeros(len(matrix))
    rhs[-1] = 1.0
    return np.linalg.solve(matrix, rhs)


# Exact closure of mean occupancies from a strongly correlated initial state
ring = 8
occ = occupations(ring)
rng = np.random.default_rng(4)
initial = rng.random(2**ring)**12
initial /= initial.sum()
laplacian = (np.roll(np.eye(ring), 1, 0) + np.roll(np.eye(ring), -1, 0)
             - 2 * np.eye(ring))
closure_error = 0.0
for time in (0.2, 1.0):
    full = (expm(generator(ring) * time) @ initial) @ occ
    linear = expm(laplacian * time) @ (initial @ occ)
    closure_error = max(closure_error, np.max(abs(full - linear)))
assert closure_error < 1e-10


# Driven current, first at fixed number, then averaged over particle number
def sector_currents(force):
    rates = generator(ring, force)
    counts = occ.sum(axis=1)
    currents = []
    for number in range(ring + 1):
        index = np.flatnonzero(counts == number)
        p = stationary(rates[np.ix_(index, index)])
        assert np.allclose(p, 1 / len(index), atol=1e-11)
        n = occ[index]
        currents.append(p @ (np.exp(force / 2) * n[:, 0] * (1 - n[:, 1])
                             - np.exp(-force / 2) * n[:, 1] * (1 - n[:, 0])))
    return np.array(currents)


weak_force = 1e-3
weak = sector_currents(weak_force)
strong = sector_currents(2.0)
sites, step = 10**6, 200


def counted_mu(number):
    def log_ways(m):
        return gammaln(sites + 1) - gammaln(m + 1) - gammaln(sites - m + 1)
    return -(log_ways(number + step) - log_ways(number - step)) / (2 * step)


table = []
for theta in (0.05, 0.30, 0.60, 0.90):
    weights = binom.pmf(np.arange(ring + 1), ring, theta)
    mobility = weights @ weak / (theta * weak_force)
    assert abs(mobility - (1 - theta)) < 1e-6
    assert abs(weights @ strong - 2 * np.sinh(1) * theta * (1 - theta)) < 1e-10
    number = round(theta * sites)
    assert abs(counted_mu(number) - np.log(theta / (1 - theta))) < 1e-4
    wide = 2000
    factor = theta * (counted_mu(number + wide) - counted_mu(number - wide)) \
        / (2 * wide / sites)
    # finite counting step gives a relative error up to about 6e-4
    assert abs(factor * (1 - theta) - 1) < 2e-3
    assert abs(mobility * factor - 1) < 2e-3
    table.append((theta, mobility, factor, mobility * factor))

# Diffusivity between particle reservoirs, including large differences
chain = 7
chain_occ = occupations(chain)


def reservoir_diffusivity(left, right, assist=0.0):
    p = stationary(generator(chain, reservoirs=(left, right), assist=assist))
    return (left - p @ chain_occ[:, 0]) * (chain + 1) / (left - right)


pairs = ((0.2, 0.1), (0.55, 0.45), (0.9, 0.8), (0.95, 0.05))
reservoir_D = [reservoir_diffusivity(*pair) for pair in pairs]
assert np.allclose(reservoir_D, 1, atol=1e-9)
assisted_low = reservoir_diffusivity(0.2, 0.1, 1.0)
assisted_high = reservoir_diffusivity(0.9, 0.8, 1.0)
assert assisted_high > 1.2 * assisted_low
equilibrium = stationary(generator(chain, reservoirs=(0.3, 0.3), assist=1.0))
product = np.prod(np.where(chain_occ == 1, 0.3, 0.7), axis=1)
assert np.allclose(equilibrium, product, atol=1e-11)


# Long-time tracer diffusivity from the environment seen by a tagged particle
def tracer_diffusivity(nx, ny, others):
    moves = [(1, 0), (-1, 0)] + ([(0, 1), (0, -1)] if ny > 1 else [])

    def shift(site, move):
        return (site % nx + move[0]) % nx + nx * ((site // nx + move[1]) % ny)

    states = list(itertools.combinations(range(1, nx * ny), others))
    lookup = {state: i for i, state in enumerate(states)}
    rows, cols, values = [], [], []
    drift = np.zeros(len(states))
    square_rate = np.zeros(len(states))
    vacancy = np.zeros(len(states))

    def connect(i, target):
        rows.extend((i, i))
        cols.extend((i, lookup[tuple(sorted(target))]))
        values.extend((1.0, -1.0))

    for i, state in enumerate(states):
        filled = set(state)
        for move in moves:
            if shift(0, move) not in filled:
                drift[i] += move[0]
                square_rate[i] += move[0]**2
                vacancy[i] += 1 / len(moves)
                back = (-move[0], -move[1])
                connect(i, [shift(site, back) for site in state])
            for site in state:
                target = shift(site, move)
                if target != 0 and target not in filled:
                    connect(i, (filled - {site}) | {target})
    matrix = sparse.csr_matrix((values, (rows, cols)),
                               shape=(len(states), len(states)))
    response, status = cg(matrix, drift)
    assert status == 0
    return square_rate.mean() / 2 - np.mean(drift * response), vacancy.mean()


ring_tracer, ring_vacancy = tracer_diffusivity(7, 1, 2)
assert abs(ring_tracer - ring_vacancy / 3) < 1e-6
tracer, cell_mobility = tracer_diffusivity(4, 4, 5)
assert tracer < 0.98 * cell_mobility

# Long-wave diffusivity of the fcc lattice of octahedral sites
jumps = np.array([v for v in itertools.product((-0.5, 0, 0.5), repeat=3)
                  if np.count_nonzero(v) == 2])
for direction in ((1, 0, 0), (1, 2, 3), (1, 1, 1)):
    wave = 1e-3 * np.array(direction) / np.linalg.norm(direction)
    assert abs(np.sum(1 - np.cos(jumps @ wave)) / (wave @ wave) - 1) < 1e-6


# Profile from mobility and chemical potential; length unit sqrt(D*t)
def profile(surface, base, repulsion=0.0, cells=320):
    dx = 8 / cells
    x = (np.arange(cells) + 0.5) * dx
    gaps = np.full(cells + 1, dx)
    gaps[[0, -1]] = dx / 2
    start = 0.01

    def change(time, theta):
        f = np.concatenate(([surface], theta, [base]))
        mu = np.log(f / (1 - f)) + repulsion * f
        conductance = f * (1 - f)
        flux = -(conductance[1:] + conductance[:-1]) / 2 * np.diff(mu) / gaps
        return -np.diff(flux) / dx

    theta = base + (surface - base) * erfc(x / (2 * np.sqrt(start)))
    result = solve_ivp(change, (start, 1), theta, method="LSODA",
                       lband=1, uband=1, rtol=1e-7, atol=1e-10)
    assert result.success
    return x, result.y[:, -1]


x, high_fill = profile(0.9, 0.1)
profile_error = np.max(abs(high_fill - (0.1 + 0.8 * erfc(x / 2))))
assert profile_error < 3e-3

# Carburizing example: rough typical parameters
temperature, hours = 1200.0, 8.0
prefactor, barrier, edge_nm = 0.20, 1.45, 0.365
kT = constants.k * temperature / constants.e
D = prefactor * np.exp(-barrier / kT)
edge_cm = edge_nm * 1e-7
jump_rate = D / edge_cm**2
site_density = 4 / edge_cm**3
seconds = hours * 3600
length = np.sqrt(D * seconds)


def occupancy(weight_percent):
    w = weight_percent / 100
    return (w / 12.011) / ((1 - w) / 55.845)


base, target, surface = [occupancy(w) for w in (0.2, 0.4, 1.0)]
fraction = (target - base) / (surface - base)
depth = 2 * length * erfcinv(fraction)


def theta_at(position):
    return base + (surface - base) * erfc(position / (2 * length))


def mu_at(position):
    theta = theta_at(position)
    return kT * np.log(theta / (1 - theta))


h = 1e-4 * length
chemical_force = -(mu_at(depth + h) - mu_at(depth - h)) / (2 * h)
mobility = (1 - target) * D / kT
velocity = mobility * chemical_force
flux_mobility = site_density * target * velocity
slope = -(surface - base) * np.exp(-depth**2 / (4 * length**2)) \
    / (length * np.sqrt(np.pi))
flux_fick = -D * site_density * slope
assert abs(flux_mobility / flux_fick - 1) < 1e-6

# Random-mixing repulsion, keeping the blocking mobility
pair_energy = 0.07
repulsion = 12 * pair_energy / kT


def free_energy(theta):
    return (theta * np.log(theta) + (1 - theta) * np.log(1 - theta)
            + 6 * pair_energy / kT * theta**2)


dtheta = 1e-4
curvature = (free_energy(surface + dtheta) - 2 * free_energy(surface)
             + free_energy(surface - dtheta)) / dtheta**2
repulsion_ratio = surface * (1 - surface) * curvature
assert abs(repulsion_ratio
           - (1 + surface * (1 - surface) * repulsion)) < 1e-4


def solved_depth(strength, cells):
    grid, theta = profile(surface, base, strength, cells)
    return length * np.interp(target, theta[::-1], grid[::-1])


assert abs(solved_depth(0, 320) / depth - 1) < 3e-3
repelled_depth = solved_depth(repulsion, 320)
mesh_shift = repelled_depth - solved_depth(repulsion, 160)
assert abs(mesh_shift) < 0.01 * repelled_depth

# Coherency stress of a layer clamped in its plane and free along its normal
young, poisson, expansion, flow_stress = 110.0, 0.30, 0.20, 0.05
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
site_volume = (edge_nm * 1e-9)**3 / 4
to_eV = 1e9 * site_volume / constants.e


def layer_energy(theta):
    e = -expansion * theta

    def density(ratio):
        normal = ratio * e
        return lame / 2 * (2 * e + normal)**2 + shear * (2 * e**2 + normal**2)
    return minimize_scalar(density).fun


elastic_stress = young * expansion * surface / (1 - poisson)
elastic_mu = to_eV * (layer_energy(surface + 1e-3)
                      - layer_energy(surface - 1e-3)) / 2e-3
assert abs(elastic_mu / (2 * expansion * elastic_stress * to_eV) - 1) < 1e-5
elastic_gain = (1 - surface) * elastic_mu / kT
flow_mu = 2 * expansion * flow_stress * to_eV


# Finite surface transfer: -du/dx = transfer*(1-u), in units with D = 1
def transfer_profile(position, time, transfer):
    z = position / (2 * np.sqrt(time))
    return erfc(z) - np.exp(-z**2) * erfcx(z + transfer * np.sqrt(time))


q, s = 1.3, 1e-3
u = transfer_profile
time_rate = (u(0.7, 1 + s, q) - u(0.7, 1 - s, q)) / (2 * s)
bend = (u(0.7 + s, 1, q) - 2 * u(0.7, 1, q) + u(0.7 - s, 1, q)) / s**2
wall_slope = (u(s, 1, q) - u(-s, 1, q)) / (2 * s)
assert abs(time_rate - bend) < 1e-5
assert abs(wall_slope + q * (1 - u(0, 1, q))) < 1e-5
assert abs(u(0.7, 1e-6, q)) < 1e-12
transfer_speed = 1.5e-5
transfer = transfer_speed * length / D
surface_fraction = u(0, 1, transfer)
transfer_depth = length * brentq(lambda y: u(y, 1, transfer) - fraction, 0, 6)

hot_kT = constants.k * (temperature + 10) / constants.e
hot_gain = prefactor * np.exp(-barrier / hot_kT) / D - 1
barrier_gain = np.exp(0.01 / kT) - 1

print(f"closure: largest occupancy error = {closure_error:.1e}")
print("theta, kT*M/(Gamma a^2), thermodynamic factor, D/(Gamma a^2):")
for row in table:
    print("  {:.2f}  {:.4f}  {:.4f}  {:.4f}".format(*row))
print("reservoir occupancies and D/(Gamma a^2):")
for pair, value in zip(pairs, reservoir_D):
    print(f"  {pair[0]:.2f} to {pair[1]:.2f}: {value:.6f}")
print(f"assisted jumps, effective D/(Gamma a^2), 0.2 to 0.1: {assisted_low:.3f}")
print(f"assisted jumps, effective D/(Gamma a^2), 0.9 to 0.8: {assisted_high:.3f}")
print(f"4x4 cell, 6 particles: kT*M/(Gamma a^2) = {cell_mobility:.4f}")
print(f"same cell: tracer D/(Gamma a^2) = {tracer:.4f}")
print(f"same cell: tracer D/(kT*M) = {tracer / cell_mobility:.4f}")
print(f"profile 0.9 to 0.1: largest erfc error = {profile_error:.1e}")
print(f"temperature = {temperature:.0f} K; time = {hours:.0f} h; kT = {kT:.4f} eV")
print(f"prefactor = {prefactor:.2f} cm2/s; barrier = {barrier:.2f} eV")
print(f"cubic edge = {edge_nm:.3f} nm; site density = {site_density:.3e} cm^-3")
print(f"D = {D:.3e} cm2/s; Gamma = {jump_rate:.3e} s^-1")
print(f"theta at 0.2, 0.4, 1.0 wt% C = {base:.5f}, {target:.5f}, {surface:.5f}")
print(f"blocking loss of mobility at surface = {100 * surface:.2f} %")
print(f"sqrt(D*t) = {10 * length:.3f} mm; normalized target = {fraction:.4f}")
print(f"ideal depth at 0.4 wt% C = {10 * depth:.3f} mm")
print(f"mobility there = {mobility:.3e} cm2/(eV s)")
print(f"chemical force there = {chemical_force:.3f} eV/cm")
print(f"drift velocity there = {velocity * 1e7:.2f} nm/s")
print(f"flux from mobility = {flux_mobility:.4e} cm^-2 s^-1")
print(f"flux from Fick law = {flux_fick:.4e} cm^-2 s^-1")
print(f"C-C pair repulsion = {pair_energy:.2f} eV; 12*energy/kT = {repulsion:.2f}")
print(f"repulsion: surface D/ideal D = {repulsion_ratio:.3f}")
print(f"repulsion: depth = {10 * repelled_depth:.3f} mm")
print(f"repulsion: depth change = {100 * (repelled_depth / depth - 1):.1f} %")
print(f"mesh 160 to 320 cells: depth shift = {10 * mesh_shift:.5f} mm")
print(f"Young modulus = {young:.0f} GPa; Poisson ratio = {poisson:.2f}")
print(f"linear expansion per unit theta = {expansion:.2f}")
print(f"unrelaxed compressive stress = {elastic_stress:.2f} GPa")
print(f"unrelaxed stress: added surface D/ideal D = {elastic_gain:.3f}")
print(f"flow stress = {1000 * flow_stress:.0f} MPa; mu shift/kT = {flow_mu / kT:.4f}")
print(f"expansion: geometric D gain = {100 * ((1 + expansion * surface)**2 - 1):.2f} %")
print(f"surface transfer coefficient = {transfer_speed:.1e} cm/s")
print(f"surface rise completed after 8 h = {100 * surface_fraction:.1f} %")
print(f"finite transfer: depth = {10 * transfer_depth:.3f} mm")
print(f"finite transfer: depth change = {100 * (transfer_depth / depth - 1):.1f} %")
print(f"10 K hotter: D gain = {100 * hot_gain:.1f} %")
print(f"barrier lower by 0.01 eV: D gain = {100 * barrier_gain:.1f} %")
print("verified")
```

It prints:

```
closure: largest occupancy error = 7.2e-16
theta, kT*M/(Gamma a^2), thermodynamic factor, D/(Gamma a^2):
  0.05  0.9500  1.0532  1.0005
  0.30  0.7000  1.4286  1.0000
  0.60  0.4000  2.5000  1.0000
  0.90  0.1000  10.0012  1.0001
reservoir occupancies and D/(Gamma a^2):
  0.20 to 0.10: 1.000000
  0.55 to 0.45: 1.000000
  0.90 to 0.80: 1.000000
  0.95 to 0.05: 1.000000
assisted jumps, effective D/(Gamma a^2), 0.2 to 0.1: 1.161
assisted jumps, effective D/(Gamma a^2), 0.9 to 0.8: 1.745
4x4 cell, 6 particles: kT*M/(Gamma a^2) = 0.6667
same cell: tracer D/(Gamma a^2) = 0.5629
same cell: tracer D/(kT*M) = 0.8443
profile 0.9 to 0.1: largest erfc error = 2.4e-05
temperature = 1200 K; time = 8 h; kT = 0.1034 eV
prefactor = 0.20 cm2/s; barrier = 1.45 eV
cubic edge = 0.365 nm; site density = 8.226e+22 cm^-3
D = 1.627e-07 cm2/s; Gamma = 1.221e+08 s^-1
theta at 0.2, 0.4, 1.0 wt% C = 0.00932, 0.01867, 0.04696
blocking loss of mobility at surface = 4.70 %
sqrt(D*t) = 0.684 mm; normalized target = 0.2485
ideal depth at 0.4 wt% C = 1.117 mm
mobility there = 1.544e-06 cm2/(eV s)
chemical force there = 0.900 eV/cm
drift velocity there = 13.89 nm/s
flux from mobility = 2.1335e+15 cm^-2 s^-1
flux from Fick law = 2.1335e+15 cm^-2 s^-1
C-C pair repulsion = 0.07 eV; 12*energy/kT = 8.12
repulsion: surface D/ideal D = 1.364
repulsion: depth = 1.251 mm
repulsion: depth change = 12.0 %
mesh 160 to 320 cells: depth shift = -0.00001 mm
Young modulus = 110 GPa; Poisson ratio = 0.30
linear expansion per unit theta = 0.20
unrelaxed compressive stress = 1.48 GPa
unrelaxed stress: added surface D/ideal D = 0.413
flow stress = 50 MPa; mu shift/kT = 0.0147
expansion: geometric D gain = 1.89 %
surface transfer coefficient = 1.5e-05 cm/s
surface rise completed after 8 h = 91.2 %
finite transfer: depth = 1.015 mm
finite transfer: depth change = -9.1 %
10 K hotter: D gain = 12.3 %
barrier lower by 0.01 eV: D gain = 10.2 %
verified
```
